**Growth rate from the reflectance slope of a transparent film**

The program tests the relation $|\dot R|=2q|g|(1-R)\sqrt{(R_+-R)(R-R_-)/[(1-R_+)(1-R_-)]}$. Here $R$ is the absolute reflectance, $R_\pm$ are its fringe extrema, $q$ is the normal wavenumber in the film and $g$ is the growth rate. Reflectances are computed by carrying tangential fields through the layers, and their finite-difference slopes are compared with the formula for four combinations of base, angle and polarization. The program also asserts the signed derivative for the three bases without buried layers, and the sinusoidal form of $1/(1-R)$ for all four. In a simulated record with a varying rate, it asserts recovery of the known rate from the slope and, at the extrema, from the curvature. At interior points of that record (its first and last samples excluded) more than 30 degrees of fringe phase from an extremum, the largest relative error of the rate extracted from the slope is $2.3\times10^{-5}$, whereas treating $R$ itself as a sinusoid gives errors up to 14.8 percent. With a film extinction coefficient of 0.02, the output shows a slope discrepancy of up to 1.7 percent in the middle half of the interval between the chosen extrema.

## Check in Python

```python
# Growth rate of a transparent film from its reflectance R(t).
# Result under test, with q = normal wavenumber in the film:
#   |dR/dt| = 2 q |g| (1-R) sqrt((Rmax-R)(R-Rmin)/((1-Rmax)(1-Rmin)))
# g = growth rate; Rmax, Rmin = fringe extrema of the absolute reflectance.
# Also tested: the signed derivative from interface coefficients, the exact
# sinusoid 1/(1-R), and the rate from the curvature at the extrema.
# Lengths are in bohr and energies in hartree unless a name ends in _A or _eV.
import numpy as np
from scipy import constants
from scipy.optimize import minimize_scalar

BOHR_A = constants.physical_constants["Bohr radius"][0] * 1e10
HARTREE_EV = constants.physical_constants["Hartree energy in eV"][0]
TIME_AU = constants.physical_constants["atomic unit of time"][0]
LIGHT_SPEED = 1 / constants.fine_structure

photon_eV = 2.0
k = photon_eV / HARTREE_EV / LIGHT_SPEED


def layer_optics(index, angle, pol):
    """Normal index component and admittance of the tangential field."""
    index = complex(index)
    normal = np.sqrt(index**2 - np.sin(angle)**2)
    return normal, (normal if pol == "s" else normal / index**2)


def reflectance(thickness, film, substrate, buried=(), angle=0.0, pol="s"):
    """Carry continuous tangential fields from the substrate to the ambient.
    buried: (index, thickness) pairs, deepest layer first."""
    thickness = np.asarray(thickness, dtype=float)
    field = np.ones_like(thickness, dtype=complex)
    flux = layer_optics(substrate, angle, pol)[1] * field
    for index, depth in list(buried) + [(film, thickness)]:
        normal, adm = layer_optics(index, angle, pol)
        c, s = np.cos(k * normal * depth), np.sin(k * normal * depth)
        field, flux = field*c - 1j*flux*s/adm, flux*c - 1j*adm*field*s
    adm = layer_optics(1.0, angle, pol)[1]
    return np.abs((adm*field - flux) / (adm*field + flux))**2


def slope_from_extrema(R, top, bottom, q):
    """Derived |dR/dd| from the reflectance and its fringe extrema."""
    product = np.maximum((top - R) * (R - bottom), 0)
    return 2*q*(1 - R)*np.sqrt(product / ((1 - top)*(1 - bottom)))


def interface_coefficients(film, substrate, angle, pol):
    a0, a1, a2 = (layer_optics(n, angle, pol)[1]
                  for n in (1.0, film, substrate))
    return ((a0 - a1)/(a0 + a1)).real, (a1 - a2)/(a1 + a2)


# Derivative formulas against finite differences, on different bases.
cases = [
    (1.5, 3.5 + 0.5j, (), 0.0, "s"),
    (2.2, 0.5 + 3.0j, (), np.radians(40), "p"),
    (2.0, 1.5, (), np.radians(45), "s"),
    (1.7, 3.0, ((2.5 + 0.3j, 400.0), (1.4, 900.0)), np.radians(30), "p"),
]
worst_extrema = worst_signed = worst_harmonic = 0.0
for film, substrate, buried, angle, pol in cases:
    def R_of(d):
        return reflectance(d, film, substrate, buried, angle, pol)
    q_case = k * layer_optics(film, angle, pol)[0].real
    period = np.pi / q_case
    scan = R_of(np.linspace(0, period, 20001))
    points = period * np.array([0.07, 0.19, 0.33, 0.41, 0.58, 0.71, 0.86])
    h = 0.2
    numeric = (R_of(points + h) - R_of(points - h)) / (2*h)
    scale = np.max(np.abs(numeric))
    derived = slope_from_extrema(R_of(points), scan.max(), scan.min(), q_case)
    worst_extrema = max(worst_extrema,
                        np.max(np.abs(np.abs(numeric) - derived)) / scale)
    if not buried:
        r, base = interface_coefficients(film, substrate, angle, pol)
        rho = abs(base)
        delta = 2*q_case*points + np.angle(base)
        denominator = 1 + r**2*rho**2 + 2*r*rho*np.cos(delta)
        signed = (-4*q_case*r*rho*np.sin(delta)*(1 - r**2)*(1 - rho**2)
                  / denominator**2)
        worst_signed = max(worst_signed,
                           np.max(np.abs(signed - numeric)) / scale)
    samples = R_of(np.arange(64) * period / 64)
    harmonics = np.abs(np.fft.rfft(1 / (1 - samples)))
    worst_harmonic = max(worst_harmonic, harmonics[2:].max() / harmonics[1])
assert worst_extrema < 1e-5
assert worst_signed < 1e-5
assert worst_harmonic < 1e-10

# Worked example: a record with a varying, known growth rate.
film, substrate = 1.5, 3.5 + 0.5j
q = k * film
period_A = np.pi / q * BOHR_A
mean_rate_A, modulation, cycle_s = 2.0, 0.2, 400.0


def true_rate_A(t):
    return mean_rate_A * (1 + modulation*np.sin(2*np.pi*t/cycle_s))


def thickness_A(t):
    swing = modulation * cycle_s / (2*np.pi)
    return mean_rate_A * (t + swing*(1 - np.cos(2*np.pi*t/cycle_s)))


def signal_at(t):
    return reflectance(thickness_A(t) / BOHR_A, film, substrate)


def extract_rate_A(R, slope, top, bottom):
    with np.errstate(divide="ignore", invalid="ignore"):
        return np.abs(slope)/slope_from_extrema(R, top, bottom, q)*BOHR_A


times = np.arange(0.0, 1201.0)
signal = signal_at(times)
slope = np.gradient(signal, times)
top, bottom = signal.max(), signal.min()
rate_A = extract_rate_A(signal, slope, top, bottom)
with np.errstate(divide="ignore", invalid="ignore"):
    sine_rate_A = (np.abs(slope) * BOHR_A
                   / (2*q*np.sqrt((top - signal)*(signal - bottom))))
Y = 1 / (1 - signal)
Y_mid, Y_amp = (Y.max() + Y.min())/2, (Y.max() - Y.min())/2
usable = 1 - ((Y - Y_mid)/Y_amp)**2 > 0.25
usable[[0, -1]] = False
truth = true_rate_A(times)
record_error = np.max(np.abs(rate_A/truth - 1)[usable])
sine_error = np.max(np.abs(sine_rate_A/truth - 1)[usable])
assert record_error < 5e-4  # second-order differences at 1 s sampling
assert sine_error > 0.05

# Rate at the extrema from the curvature in time.
extrema = {}
for name, start, sign in (("maximum", int(np.argmax(signal)), -1),
                          ("minimum", int(np.argmin(signal)), 1)):
    assert 2 < start < len(times) - 3
    found = minimize_scalar(lambda t: sign*float(signal_at(t)),
                            bounds=(times[start] - 2, times[start] + 2),
                            method="bounded", options={"xatol": 1e-7})
    t0 = found.x
    curvature = float(signal_at(t0+1) - 2*signal_at(t0) + signal_at(t0-1))
    near, far = (top, bottom) if name == "maximum" else (bottom, top)
    coefficient = (1 - near)*(top - bottom)/(2*(1 - far))
    g_A = np.sqrt(abs(curvature)/coefficient)/(2*q)*BOHR_A
    assert abs(g_A/true_rate_A(t0) - 1) < 5e-4
    extrema[name] = (t0, curvature, g_A, true_rate_A(t0))
t_max, t_min = extrema["maximum"][0], extrema["minimum"][0]
average_A = period_A / 2 / (t_max - t_min)
true_average_A = (thickness_A(t_max) - thickness_A(t_min)) / (t_max - t_min)
assert abs(average_A/true_average_A - 1) < 1e-5

# A single maximum and the known film index predict the minimum.
r, base = interface_coefficients(film, substrate, 0.0, "s")
root = np.sqrt(top)
rho_found = (root - abs(r)) / (1 - abs(r)*root)
bottom_predicted = ((rho_found - abs(r)) / (1 - rho_found*abs(r)))**2
assert abs(rho_found - abs(base)) < 1e-4
assert abs(bottom_predicted - bottom) < 1e-4

# Bias from a reflectance scale error.
gain = 1.05
scaled_rate_A = extract_rate_A(gain*signal, gain*slope, gain*top, gain*bottom)


def absorption_error(extinction):
    """Largest relative rate error in the middle half between two extrema."""
    def R_of(d):
        return reflectance(d, film + 1j*extinction, substrate)
    period = np.pi / q
    low = np.linspace(0.25, 0.75, 20001) * period
    high = np.linspace(0.75, 1.25, 20001) * period
    R_low, R_high = R_of(low), R_of(high)
    d_low, d_high = low[np.argmin(R_low)], high[np.argmax(R_high)]
    d = d_low + (d_high - d_low)*np.linspace(0.25, 0.75, 51)
    numeric = np.abs(R_of(d + 0.2) - R_of(d - 0.2)) / 0.4
    model = slope_from_extrema(R_of(d), R_high.max(), R_low.min(), q)
    return np.max(np.abs(numeric/model - 1))


extinction = 0.02
clear_error, absorbing_error = absorption_error(0.0), absorption_error(extinction)
assert clear_error < 1e-5
assert absorbing_error > 2e-3

R_harmonics = np.abs(np.fft.rfft(reflectance(
    np.arange(64)*np.pi/q/64, film, substrate)))

print(f"photon energy: {photon_eV:.1f} eV")
print(f"film index: {film:.1f}; substrate index: {substrate}")
print(f"mean growth rate: {mean_rate_A:.1f} angstrom/s")
print(f"rate modulation: {modulation:.2f}; cycle: {cycle_s:.0f} s")
print(f"film wavenumber q: {q/BOHR_A:.6e} 1/angstrom")
print(f"fringe period in thickness: {period_A:.2f} angstrom")
print(f"ambient/film coefficient r: {r:.5f}")
print(f"base coefficient modulus rho: {abs(base):.5f}")
print(f"base coefficient phase phi: {np.angle(base):.5f} rad")
print(f"record maximum Rmax: {top:.6f}")
print(f"record minimum Rmin: {bottom:.6f}")
print(f"rho from Rmax and film index: {rho_found:.5f}")
print(f"Rmin predicted from Rmax: {bottom_predicted:.6f}")
print("rows: time s | thickness angstrom | R | dR/dt 1/s")
for t in (100, 200, 300, 700, 800):
    print(f"  {t} | {thickness_A(t):.2f} | {signal[t]:.6f} | {slope[t]:.6e}")
print("rows: time s | true, extracted, sine-model rate angstrom/s")
for t in (100, 200, 300, 700, 800):
    print(f"  {t} | {truth[t]:.4f}, {rate_A[t]:.4f}, {sine_rate_A[t]:.4f}")
print("rows: time s | |dR/dd| 1/angstrom")
for t in (100, 200, 300, 700, 800):
    sensitivity = slope_from_extrema(signal[t], top, bottom, q)/BOHR_A
    print(f"  {t} | {sensitivity:.4e}")
print(f"largest extraction error, usable record: {record_error:.1e}")
print(f"largest sine-model error, usable record: {sine_error:.4f}")
for name, (t0, curvature, found_A, known_A) in extrema.items():
    print(f"{name}: time {t0:.2f} s, curvature {curvature:.4e} 1/s^2")
    print(f"  curvature rate {found_A:.4f}, true {known_A:.4f} angstrom/s")
print(f"half-fringe average rate: {average_A:.4f} angstrom/s")
print(f"reflectance scale factor tried: {gain:.2f}")
print(f"rate at 200 s with that scale: {scaled_rate_A[200]:.4f} angstrom/s")
print(f"film extinction tried: {extinction:.2f}")
print(f"largest mid-fringe error, absorbing: {absorbing_error:.4f}")
print(f"largest mid-fringe error, transparent: {clear_error:.1e}")
print(f"second/first harmonic of R: {R_harmonics[2]/R_harmonics[1]:.4f}")
print(f"largest higher harmonic of 1/(1-R): {worst_harmonic:.1e}")
print(f"worst slope error, extrema formula: {worst_extrema:.1e}")
print(f"worst slope error, signed formula: {worst_signed:.1e}")
rate_au = rate_A[200] / BOHR_A * TIME_AU
print(f"extracted rate at 200 s: {rate_au:.4e} atomic units")
print(f"that rate over light speed: {rate_au/LIGHT_SPEED:.2e}")
print("success")
```

Running it gives:

```
photon energy: 2.0 eV
film index: 1.5; substrate index: (3.5+0.5j)
mean growth rate: 2.0 angstrom/s
rate modulation: 0.20; cycle: 400 s
film wavenumber q: 1.520319e-03 1/angstrom
fringe period in thickness: 2066.40 angstrom
ambient/film coefficient r: -0.20000
base coefficient modulus rho: 0.41026
base coefficient phase phi: -2.99628 rad
record maximum Rmax: 0.318082
record minimum Rmin: 0.052469
rho from Rmax and film index: 0.41026
Rmin predicted from Rmax: 0.052468
rows: time s | thickness angstrom | R | dR/dt 1/s
  100 | 225.46 | 0.285456 | -5.655668e-04
  200 | 450.93 | 0.213888 | -7.712810e-04
  300 | 625.46 | 0.142859 | -6.528810e-04
  700 | 1425.46 | 0.175939 | 6.607368e-04
  800 | 1600.00 | 0.243141 | 6.844589e-04
rows: time s | true, extracted, sine-model rate angstrom/s
  100 | 2.4000, 2.4000, 2.1334
  200 | 2.0000, 2.0000, 1.9559
  300 | 1.6000, 1.6000, 1.7061
  700 | 1.6000, 1.6000, 1.6403
  800 | 2.0000, 2.0000, 1.8831
rows: time s | |dR/dd| 1/angstrom
  100 | 2.3565e-04
  200 | 3.8564e-04
  300 | 4.0805e-04
  700 | 4.1296e-04
  800 | 3.4223e-04
largest extraction error, usable record: 2.3e-05
largest sine-model error, usable record: 0.1484
maximum: time 984.23 s, curvature -3.8898e-06 1/s^2
  curvature rate 2.0981, true 2.0981 angstrom/s
minimum: time 483.28 s, curvature 9.7151e-06 1/s^2
  curvature rate 2.3863, true 2.3863 angstrom/s
half-fringe average rate: 2.0625 angstrom/s
reflectance scale factor tried: 1.05
rate at 200 s with that scale: 2.0010 angstrom/s
film extinction tried: 0.02
largest mid-fringe error, absorbing: 0.0171
largest mid-fringe error, transparent: 2.9e-08
second/first harmonic of R: 0.0821
largest higher harmonic of 1/(1-R): 1.3e-15
worst slope error, extrema formula: 9.0e-08
worst slope error, signed formula: 1.1e-07
extracted rate at 200 s: 9.1420e-17 atomic units
that rate over light speed: 6.67e-19
success
```
